# The transform options `qmax`, `window`, `rstep` and `pad`

The program converts $F(Q)=Q[S(Q)-1]$, known for $0\le Q\le Q_{\max}$, into the reduced pair distribution $G(r)=4\pi\rho r[g(r)-1]$. With a window $W(Q)$, $W(0)=1$, it returns

$$G_W(r)=\frac{2}{\pi}\int_0^{Q_{\max}}W F\sin Qr\,dQ=\int_0^\infty G(r')\,[P(r-r')-P(r+r')]\,dr' .$$

Let $\Delta=\pi/Q_{\max}$. For `window = none` the kernel is $P(x)=\sin(Q_{\max}x)/\pi x$, with full width at half maximum (FWHM) $3.791/Q_{\max}$ and ripples of period $2\Delta$ that start at $-21.7\%$ of the peak and decay as $1/x$. For `window = lorch`, $W=\sin Q\Delta/Q\Delta$, the output is the unwindowed curve averaged over one ripple period. The first ripple falls to $-4.8\%$ and the decay becomes $1/x^2$, while the width grows by the factor 1.434 and the height falls to 0.589. With either window the values $G_W(n\Delta)$, $n=1,2,\dots$, determine $G_W(r)$ everywhere. The Nyquist spacing $\Delta$ is the coarsest lossless value of `rstep`; it is a sampling step and not the resolution.

## The input and the exact transform

Units are Gaussian, with lengths in Å $=10^{-8}$ cm. The sample is monatomic, homogeneous and isotropic, with $\mathcal N$ atoms of mass $M_a$ at number density $\rho$. The starting point is X-ray scattering in the first Born approximation: the term $e^2A^2/2mc^2$ of the electron Hamiltonian gives an amplitude equal to $-e^2/mc^2$, times a polarization product, times the Fourier transform of the electron density at the momentum transfer $\hbar\mathbf Q$. The electron density is taken as a sum of spherical atoms with form factor $f(Q)$, and Compton scattering is assumed removed. If the recoil energy $\hbar^2Q^2/2M_a$ is negligible beside the photon energy $\hbar\omega$ (the static approximation), then $Q=2k\sin\theta$ with $k=\omega/c$ and scattering angle $2\theta$, and

$$\frac{d\sigma}{d\Omega}=\mathcal N\left(\frac{e^2}{mc^2}\right)^2\Pi\,f^2(Q)\,S(Q),\qquad S=\frac{1}{\mathcal N}\Big\langle\sum_{j,l}e^{-i\mathbf Q\cdot(\mathbf r_j-\mathbf r_l)}\Big\rangle ,$$

where $\Pi$ is the polarization factor. The terms $j=l$ give 1. The others give $\rho\int g(r)e^{-i\mathbf Q\cdot\mathbf r}d^3r$, since $\rho g(r)$ is the mean density of atoms at distance $r$ from a given atom. Replacing $g$ by $g-1$ removes only a delta function at $\mathbf Q=0$, the forward beam. The angular integral is $2\pi\int_{-1}^{1}e^{-iQr\mu}d\mu=4\pi\sin Qr/Qr$, so $S-1=\int_0^\infty4\pi\rho r^2(g-1)\,(\sin Qr/Qr)\,dr$. Multiplying by $Q$,

$$F(Q)=\int_0^\infty G(r)\sin Qr\,dr .$$

$G$ is assumed absolutely integrable, which holds for a liquid or glass and fails for an infinite crystal. Extend $G$ to negative $r$ by $G(-r)=-G(r)$; $F$ is then odd as well. The Fourier transform of the odd $G$ keeps only the sine part, $\int_{-\infty}^\infty Ge^{-iQr}dr=-2iF$. In the Fourier inversion $G=\frac1{2\pi}\int(-2iF)e^{iQr}dQ$ only $i\sin Qr$ survives against the odd $F$, and the even integrand folds onto the half-line:

$$G(r)=\frac2\pi\int_0^\infty F(Q)\sin Qr\,dQ .$$

The data are assumed to reach $Q=0$. A gap below some $Q_{\min}$ removes a slowly varying curve from $G$, tilts the low-$r$ baseline, and is not described by the kernels below.

## Truncation as a convolution

Insert the expression for $F$ into the definition of $G_W$, exchange the integrals (allowed because the $Q$ range is finite and $G$ is integrable) and use $2\sin a\sin b=\cos(a-b)-\cos(a+b)$:

$$G_W(r)=\int_0^\infty dr'\,G(r')\,[P(r-r')-P(r+r')],\qquad P(x)=\frac1\pi\int_0^{Q_{\max}}W\cos Qx\,dQ .$$

The substitution $r'\to-r'$ with $G$ odd turns the second term into $+\int_{-\infty}^0G(r')P(r-r')dr'$, so $G_W$ is the convolution of $P$ with the odd extension of $G$. Every peak at $r_1$ has a negative mirror peak at $-r_1$, whose ripples reach positive $r$. The convolution acts on $G$, not on $g$; a model $g(r)$ convolved with $P$ does not match the output. For even $W$, $P(x)=\frac1{2\pi}\int_{-Q_{\max}}^{Q_{\max}}We^{iQx}dQ$, so the Fourier transform of $P$ is the window, and $\int P\,dx=W(0)=1$.

## `window = none`

With $W=1$, write $G_c$ for the output, $y=Q_{\max}x$ and $\operatorname{sinc}y=\sin y/y$. Then $P=(Q_{\max}/\pi)\operatorname{sinc}y$. The zeros lie at $y=n\pi$, spaced by $\Delta$ in $x$, and the period is $2\Delta$. Solving $\operatorname{sinc}y=\frac12$ numerically gives a FWHM of $3.7910$ in $y$. The derivative $(y\cos y-\sin y)/y^2$ vanishes at $\tan y=y$, first at $y=4.4934$, where $\operatorname{sinc}y=-0.2172$.

Two equal sharp peaks a distance $d$ apart give $P(x-d/2)+P(x+d/2)$, whose curvature at the midpoint is $2P''(d/2)$ because $P''$ is even. The dip between them disappears when this vanishes (the Sparrow limit). Differentiating again, $\operatorname{sinc}''y=[(2-y^2)\sin y-2y\cos y]/y^3$, whose first root gives $dQ_{\max}=4.1632$.

Far from all structure, two integrations by parts with $F(0)=0$ give

$$G_c(r)=\frac2\pi\left[-\frac{F(Q_{\max})\cos Q_{\max}r}{r}+\frac{F'(Q_{\max})\sin Q_{\max}r}{r^2}+\dots\right].$$

Each derivative of $F$ brings a factor of the order of the interatomic distance $r_1$ that dominates $F$ at the cut, so the expansion needs $r\gg r_1$.

Real peaks are broadened by vibration and disorder. A unit-area Gaussian of standard deviation $\sigma$ has the transform $e^{-\sigma^2Q^2/2}$, so its truncated image is $p(x)=\frac1\pi\operatorname{Re}\int_0^{Q_{\max}}e^{\phi}dQ$ with $\phi=-\sigma^2Q^2/2+iQx$. Completing the square, $\phi=-t^2-x^2/2\sigma^2$ with $t=(\sigma^2Q-ix)/\sqrt2\sigma$ and $dQ=\sqrt2\,dt/\sigma$. The integral of $e^{-t^2}$ is $\frac{\sqrt\pi}{2}$ times a difference of error functions. The lower limit is imaginary, where erf is imaginary and drops out of the real part, and $\operatorname{erf}z^*=(\operatorname{erf}z)^*$ allows the sign of $ix$ to be flipped:

$$p(x)=\frac{e^{-x^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\operatorname{Re}\,\operatorname{erf}\frac{\sigma^2Q_{\max}+ix}{\sqrt2\,\sigma}.$$

The height is reduced by $\operatorname{erf}(\sigma Q_{\max}/\sqrt2)$, which tends to 1 for $\sigma Q_{\max}\gg1$; for $\sigma Q_{\max}\to0$ the sinc is recovered. The ripple is $p$ minus the Gaussian, $-\frac1\pi\operatorname{Re}\int_{Q_{\max}}^\infty e^\phi dQ$. Writing $e^\phi=(e^\phi)'/\phi'$ and integrating by parts gives the boundary term $+\frac1\pi\operatorname{Re}(e^\phi/\phi')$ at $Q_{\max}$, with relative correction of order $|\phi''/\phi'^2|\le\sigma^2/x^2$. With $1/\phi'=(-ix-\sigma^2Q_{\max})/(x^2+\sigma^4Q_{\max}^2)$,

$$\text{ripple}\simeq e^{-\sigma^2Q_{\max}^2/2}\;\frac{x\sin Q_{\max}x-\sigma^2Q_{\max}\cos Q_{\max}x}{\pi\,(x^2+\sigma^4Q_{\max}^2)},\qquad |x|\gg\sigma .$$

At comparable distances each peak contributes in proportion to its weight times $e^{-\sigma^2Q_{\max}^2/2}$, so the narrowest makes nearly all the ripple when this product is much smaller for every other peak. Cutting at a zero of $F$ removes only the far tail of the ripple. Neglect $\sigma^2Q_{\max}$, subtract the mirror term and expand the sines:

$$\frac{\sin Q_{\max}(r-r_1)}{r-r_1}-\frac{\sin Q_{\max}(r+r_1)}{r+r_1}=\frac{2r_1\sin Q_{\max}r\cos Q_{\max}r_1-2r\cos Q_{\max}r\sin Q_{\max}r_1}{r^2-r_1^2}.$$

A zero of $F$ means $\sin Q_{\max}r_1=0$, which removes the second term and with it the $1/r$ tail. The first term is then at its largest. Near the peak, where $r\approx r_1$, the envelope is unchanged, and for $r<r_1$ it is larger by the factor $r_1/r$ than for a cut where $|\sin Q_{\max}r_1|=1$.

## `window = lorch`

The average of $\sin Qr'$ over an interval of length $2\Delta$ is

$$\frac1{2\Delta}\int_{r-\Delta}^{r+\Delta}\sin Qr'\,dr'=\frac{\cos Q(r-\Delta)-\cos Q(r+\Delta)}{2Q\Delta}=\frac{\sin Q\Delta}{Q\Delta}\sin Qr .$$

Applied under the $Q$ integral this shows $G_L(r)=\frac1{2\Delta}\int_{r-\Delta}^{r+\Delta}G_c\,dr'$. A ripple of constant amplitude and period $2\Delta$ would average to zero; the actual ripple leaves a remainder because its amplitude varies. A straight baseline is untouched. A broad feature, one whose $F$ has died before the cut, is still altered: $W\simeq1-Q^2\Delta^2/6\simeq e^{-(\Delta^2/3)Q^2/2}$, so $\sigma^2\to\sigma^2+\Delta^2/3$, whereas the sharp cut leaves such a feature alone.

For the kernel use $2\sin a\cos b=\sin(a+b)+\sin(a-b)$ and $\operatorname{Si}z=\int_0^z\operatorname{sinc}t\,dt$:

$$P_L(x)=\frac1{2\pi\Delta}\int_0^{Q_{\max}}\frac{\sin Q(\Delta+x)+\sin Q(\Delta-x)}{Q}dQ=\frac{\operatorname{Si}(\pi+y)+\operatorname{Si}(\pi-y)}{2\pi\Delta}.$$

At $y=0$ this is $\operatorname{Si}(\pi)/\pi\Delta$, and dividing by the sharp height $Q_{\max}/\pi=1/\Delta$ gives $\operatorname{Si}(\pi)/\pi=1.85194/\pi=0.58949$. Since $\sin(\pi+y)=-\sin y$ and $\sin(\pi-y)=\sin y$,

$$\frac{d}{dy}[\operatorname{Si}(\pi+y)+\operatorname{Si}(\pi-y)]=-\sin y\left[\frac1{\pi+y}+\frac1{\pi-y}\right]=-\frac{2\pi\sin y}{\pi^2-y^2}.$$

At $y=\pi$ the zero of the sine is cancelled by the denominator, so the side extrema lie at $y=n\pi$, $n\ge2$. At $y=2\pi$, with Si odd, the relative value is $[\operatorname{Si}(3\pi)-\operatorname{Si}(\pi)]/2\operatorname{Si}(\pi)=(1.67476-1.85194)/3.70388=-0.0478$. This is 4.54 times smaller than the sharp lobe relative to the peak, and 7.70 times smaller in absolute size. One more derivative gives the Sparrow condition $(\pi^2-y^2)\cos y+2y\sin y=0$, with $dQ_{\max}=5.2620$. Numerical root finding gives a FWHM of 5.4366 and a first zero at 5.1475.

For the tail, integrate $\frac1\pi\int W\cos Qx\,dQ$ by parts twice. The first boundary term $W\sin Qx/x$ vanishes because $W(Q_{\max})=0$. The second is $W'\cos Qx/x^2$; with $u=Q/Q_{\max}$, $dW/du=\cos\pi u/u-\sin\pi u/\pi u^2$, which is $-1$ at $u=1$ and $0$ at $u=0$. Hence $P_L\to-\cos y/(\pi Q_{\max}x^2)$, smaller than the sharp envelope $1/\pi x$ by the factor $y$.

The cost in resolution is 1.434 measured by FWHM and 1.264 measured by the Sparrow limit. Restoring the unwindowed kernel width requires a $Q_{\max}$ larger by 1.434.

## `rstep`: the Nyquist spacing

The argument is written for $G_c$ and holds for any window with $F\to WF$. On $[0,Q_{\max}]$ the functions $\sin n\Delta Q$ are a complete orthogonal set with $\int\sin n\Delta Q\sin n'\Delta Q\,dQ=\frac12Q_{\max}\delta_{nn'}$. The coefficient of $F$ is $\frac2{Q_{\max}}\int F\sin n\Delta Q\,dQ=\frac2{Q_{\max}}\cdot\frac\pi2G_c(n\Delta)$, so

$$F(Q)=\Delta\sum_{n\ge1}G_c(n\Delta)\sin n\Delta Q .$$

The samples fix $F$, and $F$ fixes $G_c$. The series converges in mean square, so it may be integrated term by term against $\frac2\pi\sin Qr$. Each term gives $\Delta[P(r-n\Delta)-P(r+n\Delta)]$ by the product identity used before, and $\Delta P(x)=\operatorname{sinc}Q_{\max}x$. With $y=Q_{\max}r$,

$$G_c(r)=\sum_{n\ge1}G_c(n\Delta)\,[\operatorname{sinc}(y-n\pi)-\operatorname{sinc}(y+n\pi)] .$$

The sum converges slowly. Since $\sin(y\mp n\pi)=(-1)^n\sin y$, the bracket is $(-1)^n\sin y\;2n\pi/(y^2-n^2\pi^2)\to-(-1)^n2\sin y/n\pi$, and the far tail gives $G_c(n\Delta)\to-\frac2\pi F(Q_{\max})(-1)^n/n\Delta$. Stopping at $n=L$ omits $4F(Q_{\max})\sin y\sum_{n>L}n^{-2}/\pi^2\Delta$, with the sum close to $1/L$.

For a coarser step $\Delta'=\pi/Q_c$ with $Q_{\max}/2<Q_c<Q_{\max}$, split the integral for $G_c(n\Delta')$ at $Q_c$ and put $Q=2Q_c-Q'$ in the upper part. There $\sin n\Delta'Q=\sin(2\pi n-n\Delta'Q')=-\sin n\Delta'Q'$, and $Q'$ covers $[2Q_c-Q_{\max},Q_c]$. With $F=0$ beyond $Q_{\max}$,

$$G_c(n\Delta')=\frac2\pi\int_0^{Q_c}[F(Q)-F(2Q_c-Q)]\sin n\Delta'Q\,dQ .$$

The coarse samples determine only the folded combination in brackets. This is aliasing, and it cannot be undone.

A finer step adds nothing, as the noise shows. Let the data lie at $Q_k=k\,\delta Q$ with independent errors of standard deviation $\eta$, the same for all $k$. Then $\operatorname{Cov}=(2\delta Q/\pi)^2\eta^2\sum_k\sin Q_kr\sin Q_kr'$, and replacing $\delta Q\sum_k$ by the integral, which equals $\frac\pi2[P(r-r')-P(r+r')]$,

$$\operatorname{Cov}[G_c(r),G_c(r')]=\frac{2\,\delta Q\,Q_{\max}\eta^2}{\pi^2}\,[\operatorname{sinc}Q_{\max}(r-r')-\operatorname{sinc}Q_{\max}(r+r')].$$

On the grid $r=n\Delta$ this is diagonal, so a range $r_a$ to $r_b$ holds $(r_b-r_a)/\Delta$ independent values. With a window the integrand gains $W^2$; for Lorch, quadrature gives a noise ratio $[\int_0^1W^2du]^{1/2}=0.672$, and neighbouring grid points become correlated. Measured noise on $F$ usually grows with $Q$, because the counts are divided by $f^2$ and multiplied by $Q$. The covariance is then not diagonal, and the window removes more noise than this ratio says.

This part has derived how the cut at $Q_{\max}$, the Lorch window and the step `rstep` affect the resolution, ripple, information content and noise of $G(r)$. What remains is the discrete algorithm with `dq` and `pad`, a worked numerical example, and the choice of settings.


